Lindemann–Hinshelwood fall-off as mechanism algebra

1. Mechanism and conventions

A model precursor vapour AB, dilute in nitrogen, dissociates in the gas phase of a hot-wall deposition reactor at 770 K. The mechanism has two reversible steps:

AB + M ⇌ AB* + M     (forward k₁, reverse k₋₁)
AB* ⇌ A + B          (forward k₂, reverse k₋₂)

M is a nitrogen molecule. Collisions among precursor molecules and reactions at the wall are left out of the model. AB* is a molecule with enough internal energy to dissociate, and all such molecules are treated as one species with a single set of rate constants. The symbol [AB] counts unexcited molecules. Concentrations are number densities, so k₁, k₋₁ and k₋₂ have the unit cm³ s⁻¹ and k₂ has the unit s⁻¹. Temperature and [M] are constant.

The effective rate constants k_uni for dissociation and k_rec for association are defined by

d[A]/dt = k_uni [AB] − k_rec [A][B].     (1)

The following abbreviations are used:

a = k₁[M], the frequency with which an unexcited molecule is activated;
b = k₋₁[M], the frequency with which an excited molecule is deactivated;
K* = k₁/k₋₁ = a/b;
k_inf = k₁k₂/k₋₁ = K*k₂;
Pr = k₋₁[M]/k₂ = b/k₂, the reduced pressure.

At equilibrium, detailed balance requires each elementary step to run equally fast in both directions. The first step then gives K* = [AB*]/[AB] at equilibrium, and the second gives k₂[AB*] = k₋₂[A][B]. Their combination is

K_c = ([A][B]/[AB]) at equilibrium = k₁k₂/(k₋₁k₋₂) = k_inf/k₋₂.     (2)

The result to be derived is

k_uni = k₁k₂[M]/(k₋₁[M] + k₂) = k_inf Pr/(1 + Pr),     (3)
1/k_uni = 1/k_inf + 1/(k₁[M]),     (4)
d ln k_uni/d ln [M] = 1/(1 + Pr),     (5)
k_rec = k₋₂ Pr/(1 + Pr).     (6)


2. First derivation: steady state of the concentrations

The excited species gains molecules by activation and by association. It loses them by deactivation and by dissociation:

d[AB*]/dt = a[AB] + k₋₂[A][B] − (b + k₂)[AB*].

The steady-state approximation sets the left side to zero. This gives

[AB*] = (a[AB] + k₋₂[A][B])/(b + k₂).

The product A is formed by the second step alone, at the net rate

d[A]/dt = k₂[AB*] − k₋₂[A][B].

Insert [AB*] and put both terms over the common denominator:

d[A]/dt = {a k₂[AB] + k₂k₋₂[A][B] − (b + k₂)k₋₂[A][B]}/(b + k₂).

The two terms in k₂k₋₂[A][B] cancel, and there remains

d[A]/dt = {a k₂/(b + k₂)}[AB] − {b k₋₂/(b + k₂)}[A][B].

Comparison with equation (1) yields both rate constants:

k_uni = a k₂/(b + k₂),     k_rec = b k₋₂/(b + k₂).

Divide numerator and denominator of each by k₂. Since a = K*b, the first becomes

k_uni = K*b/(1 + b/k₂) = K*k₂ Pr/(1 + Pr) = k_inf Pr/(1 + Pr),

which is equation (3). The second becomes k₋₂ Pr/(1 + Pr), which is equation (6).

The reciprocal of k_uni separates into two terms:

1/k_uni = (b + k₂)/(a k₂) = b/(a k₂) + 1/a.

The first term is k₋₁/(k₁k₂) = 1/k_inf, because [M] cancels in b/a. The second is 1/(k₁[M]). This is equation (4): a plot of 1/k_uni against 1/[M] is a straight line with intercept 1/k_inf and slope 1/k₁.

For the order in M, take the logarithm of equation (3):

ln k_uni = ln k_inf + ln Pr − ln(1 + Pr).

Pr is proportional to [M], so d ln Pr = d ln [M]. Differentiation gives

d ln k_uni/d ln [M] = 1 − Pr/(1 + Pr) = 1/(1 + Pr),

which is equation (5).

Detailed balance leads to the association constant by a second path. The ratio of the two constants found above is

k_uni/k_rec = a k₂/(b k₋₂) = k₁k₂/(k₋₁k₋₂) = K_c.

K_c does not contain [M]. Whatever factor carries the dependence of k_uni on [M] must therefore appear in k_rec as well. Division of equation (3) by K_c = k_inf/k₋₂ returns equation (6).


3. Second derivation: waiting times of a single molecule

This route follows one molecule through random events and makes no use of a steady state for [AB*]. Let A and B be absent at first, so that a dissociated molecule does not return. An unexcited molecule waits for an activating collision, which comes with constant frequency a. The mean wait is 1/a. An excited molecule faces two competing events, deactivation with frequency b and dissociation with frequency k₂. Its mean stay in the excited state is 1/(b + k₂), and the stay ends in one of two ways:

deactivation, with probability P_d = b/(b + k₂) = Pr/(1 + Pr);
dissociation, with probability P_r = k₂/(b + k₂) = 1/(1 + Pr).

Let T₀ be the mean time to dissociation for a molecule that is now unexcited, and T* the same for a molecule that is now excited. Because the events have no memory, a deactivated molecule starts afresh with mean remaining time T₀. Hence

T₀ = 1/a + T*,
T* = 1/(b + k₂) + P_d T₀.

Eliminate T*:

T₀(1 − P_d) = 1/a + 1/(b + k₂).

Since 1 − P_d = k₂/(b + k₂), multiplication by (b + k₂)/k₂ gives

T₀ = (b + k₂)/(a k₂) + 1/k₂.     (7)

The first term is the mean total time spent unexcited: 1/P_r = (b + k₂)/k₂ activations are needed on average, and each is preceded by a mean wait 1/a. The second term is the mean total time spent excited.

The ratio of the second term to the first is a/(b + k₂). It is smaller than a/b = K*. If K* ≪ 1, the second term can be dropped. A first-order loss with rate constant k has the mean lifetime 1/k, so that

1/k_uni = (b + k₂)/(a k₂) = 1/(k₁[M]) + k₋₁/(k₁k₂).

This is equation (4), obtained here as a sum of mean times. Its reciprocal is

k_uni = a k₂/(b + k₂) = a P_r,

the activation frequency times the probability that an activated molecule dissociates. With a = K*k₂Pr and P_r = 1/(1 + Pr) it takes the form of equation (3).

The order in M follows from the two factors. The frequency a is proportional to [M] and contributes 1. The factor P_r contributes

d ln P_r/d ln [M] = −b/(b + k₂) = −P_d.

The sum is 1 − P_d = P_r = 1/(1 + Pr), in agreement with equation (5). The order in M thus equals the probability that an activated molecule dissociates before it is deactivated.

Now let A and B be present. They form excited molecules at the rate k₋₂[A][B]. A fraction P_r of these dissociates again and leaves no net change. The fraction P_d is deactivated to AB. If the stay in the excited state is short compared with the time over which the concentrations change, the association rate is k₋₂[A][B]P_d, and

k_rec = k₋₂P_d = k₋₂ Pr/(1 + Pr).

This is equation (6), found from a branching probability without the use of K_c. Detailed balance then serves as a check. At equilibrium a[AB] = b[AB*] and k₂[AB*] = k₋₂[A][B], so the two one-way fluxes are

a P_r[AB] = b k₂[AB*]/(b + k₂),
k₋₂P_d[A][B] = b k₂[AB*]/(b + k₂).

They are equal, as detailed balance demands.


4. What each route assumes

Both routes share the mechanism of Section 1: one excited species, rate constants that depend on temperature alone, constant [M], and the same AB* whether it was made by activation or by association.

The first route adds that d[AB*]/dt may be set to zero. It needs no statement about individual molecules, and it treats dissociation and association together.

The second route adds that events are random with constant frequencies and that K* ≪ 1. It identifies the rate constant with the reciprocal of a mean lifetime. For association it adds the short stay in the excited state.

For dissociation without products the two sets of premises can be compared through the full rate equations,

d[AB]/dt = −a[AB] + b[AB*],
d[AB*]/dt = a[AB] − (b + k₂)[AB*].

Solutions proportional to exp(−λt) exist if

f(λ) = λ² − (a + b + k₂)λ + a k₂ = 0.

Write k_L = a k₂/(b + k₂) for the fall-off expression. Since (b + k₂)k_L = a k₂,

f(k_L) = k_L² − a k_L = −k_L(a − k_L).

This is negative, because k_L = aP_r is smaller than a. As f(0) = a k₂ is positive and f is positive again at large λ, the roots obey λ₁ < k_L < λ₂. From their sum and product,

1/λ₁ + 1/λ₂ = (a + b + k₂)/(a k₂) = T₀.

Therefore 1/λ₁ < T₀, and

1/T₀ < λ₁ < k_L.     (8)

The slow decay constant lies between the reciprocal mean lifetime and the steady-state result. The width of this interval follows from equation (7):

k_L T₀ = 1 + a/(b + k₂) < 1 + K*.

Hence k_L exceeds λ₁ by a fraction smaller than K*. The condition K* ≪ 1, which the second route states openly, is thus sufficient for the steady-state rate constant of the first. The fast term decays with λ₂ = a + b + k₂ − λ₁. Because λ₁ < a, this is larger than b + k₂. After a time of several 1/(b + k₂) the slow term governs the decay when K* ≪ 1.


5. Numbers for the model precursor

The assumed parameters at 770 K are

k₁ = 3 × 10⁻¹⁸ cm³ s⁻¹,
k₋₁ = 3 × 10⁻¹⁰ cm³ s⁻¹,
k₂ = 10⁸ s⁻¹,
k₋₂ = 10⁻¹¹ cm³ s⁻¹.

They give K* = 1.00 × 10⁻⁸, k_inf = 1.00 s⁻¹ and K_c = 1.00 × 10¹¹ cm⁻³. Nitrogen is treated as an ideal gas, so [M] = p/(k_B T), where p is its partial pressure. The reduced pressure equals 1 at

p_half = k₂k_B T/k₋₁ = 26.6 torr.

There k_uni is half of k_inf and the order in M is 1/2. At four pressures equations (3), (5) and (6) give:

p/torr | Pr | k_uni/s⁻¹ | order in M | k_rec/(cm³ s⁻¹)
1 | 0.0376 | 0.0363 | 0.964 | 3.63 × 10⁻¹³
10 | 0.376 | 0.273 | 0.727 | 2.73 × 10⁻¹²
100 | 3.76 | 0.790 | 0.210 | 7.90 × 10⁻¹²
1000 | 37.6 | 0.974 | 0.0259 | 9.74 × 10⁻¹²

In every row k_uni/k_rec equals K_c. As Pr → 0, k_uni approaches k₁[M] and k_rec approaches k₋₁k₋₂[M]/k₂, so association becomes third order overall. As Pr → ∞, k_uni approaches k_inf, k_rec approaches k₋₂, and the order in M tends to zero.


6. Problems with solutions

Problem 1. For a second model precursor in nitrogen at 770 K, two made-up readings are k_uni = 0.40 s⁻¹ at p₁ = 20 torr and k_uni = 0.90 s⁻¹ at p₂ = 200 torr. Find k_inf, p_half, k₁ and the order in M at p₁.

Solution. At fixed temperature Pr = p/p_half. Equation (3) then gives p/k_uni = (p + p_half)/k_inf. With g₁ and g₂ for the two readings, subtraction eliminates p_half:

k_inf = (p₂ − p₁)/(p₂/g₂ − p₁/g₁) = 1.05 s⁻¹.

The first reading then yields

p_half = k_inf p₁/g₁ − p₁ = 32.3 torr.

The slope of the line in equation (4) gives k₁ = k_inf k_B T/p_half = 2.58 × 10⁻¹⁸ cm³ s⁻¹. The order in M at p₁ is 1/(1 + p₁/p_half) = 0.617.

Problem 2. The bath is a mixture of gases i with constants k₁,ᵢ and k₋₁,ᵢ. How do their effects combine?

Solution. Activation and deactivation frequencies add, so a = Σ k₁,ᵢ[Mᵢ] and b = Σ k₋₁,ᵢ[Mᵢ]. Detailed balance holds for each gas separately, and the equilibrium ratio [AB*]/[AB] is common to all. Thus k₁,ᵢ/k₋₁,ᵢ = K* for every i, and a = K*b. Equation (3) keeps its form with the same k_inf and with Pr = Σ k₋₁,ᵢ[Mᵢ]/k₂. The reduced pressures add.

Problem 3. In a pure model vapour the collision partner M is AB itself. Find the order of the initial dissociation rate in [AB], with the constants of AB–AB collisions in Pr.

Solution. The rate is k_uni[AB] with [M] = [AB]. Its logarithmic derivative is the order of k_uni plus 1, that is, 1 + 1/(1 + Pr). The order falls from 2 at Pr → 0 to 1 at Pr → ∞.